# Why inelastic forward scattering can lower the electronic Lorenz ratio: test program

```python
"""Why inelastic forward scattering lowers the electronic Lorenz ratio L.

Result under test, for a degenerate parabolic electron gas:
  L/L0 = (G_el + G_in) / (G_el + G_in + G_x)
  G_x  = (3/pi^2) D^2 G_in (kF^2/<q^2> - 1/6),  D = phonon energy / kT
G_el: elastic rate; G_in: inelastic momentum-relaxation rate;
q: wavevector change; kF: Fermi wavevector; L0 = (pi^2/3)(kB/e)^2.
The full solution couples energies separated by one phonon energy.
Internal units: eV, nm, ps. Material parameters are rough InGaAs values.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq

mass_ratio = 0.043
phonon = 0.034
eps_inf, eps_static = 11.6, 13.9
width = 10.0
density = 0.02                 # electrons per nm^2
background_mobility = 5.0e4    # cm^2/Vs
main_T = 150.0

hbar = sc.hbar / sc.e * 1e12
kB = sc.k / sc.e
mass = mass_ratio * sc.m_e
h2m = sc.hbar**2 / mass / sc.e * 1e18
e2_eps0 = sc.e / sc.epsilon_0 * 1e9
dos = 1 / (np.pi * h2m)
fermi = density / dos
kF = np.sqrt(2 * fermi / h2m)
mobility_per_ps = sc.e / mass * 1e-12 * 1e4
gamma_el = mobility_per_ps / background_mobility
coupling = (phonon * e2_eps0 / 2 * (1/eps_inf - 1/eps_static)
            / (h2m * hbar))
L0_number = np.pi**2 / 3


def form_factor(u):
    """Coulomb form factor of the lowest infinite-well state."""
    c = 4 * np.pi**2
    return (3*u + 2*c/u + 2*c**2*np.expm1(-u)/(u**2*(c+u**2))) / (c+u**2)


def kernel(q, screening=0.0):
    """Angular coupling rate, without phonon occupation."""
    h = form_factor(q * width)
    return coupling * h / (2*q) / (1 + screening*h/q)**2


def link_moments(energy, screening=0.0, angles=400):
    """Mean and cosine-weighted mean coupling from E to E + phonon."""
    theta = (np.arange(angles) + 0.5) * np.pi / angles
    k1 = np.sqrt(2 * np.asarray(energy) / h2m)[..., None]
    k2 = np.sqrt(2 * (np.asarray(energy) + phonon) / h2m)[..., None]
    q = np.sqrt((k2-k1)**2 + 4*k1*k2*np.sin(theta/2)**2)
    rate = kernel(q, screening)
    return rate.mean(-1), (rate * np.cos(theta)).mean(-1)


def chemical_potential(T):
    return kB*T * np.log(np.expm1(fermi / (kB*T)))


def make_ladders(T, mu, offsets=40):
    nodes, weights = np.polynomial.legendre.leggauss(offsets)
    first = max(0, int(np.floor((mu - 36*kB*T) / phonon)))
    last = int(np.ceil((mu + 36*kB*T) / phonon))
    energies = (phonon*(nodes+1)/2)[:, None] + phonon*np.arange(first, last)
    return energies, weights * phonon / 2


def thermal_weight(E, weights, T, mu):
    x = (E - mu) / (kB*T)
    p = 1 / ((1+np.exp(x)) * (1+np.exp(-x)))
    return x, weights[:, None] * p * E / (kB*T)


def solve_ladders(E, weights, T, mu, r0, r1, elastic):
    """Return transport moments, mode functions and variational ratios."""
    x, w = thermal_weight(E, weights, T, mu)
    empty = 1 / (1 + np.exp(-x))
    occupation = 1 / np.expm1(phonon / (kB*T))
    up = occupation * empty[:, 1:] / empty[:, :-1]
    down = (occupation+1) * empty[:, :-1] / empty[:, 1:]
    count = E.shape[1]
    matrix = np.zeros((E.shape[0], count, count))
    i = np.arange(count)
    j = i[:-1]
    matrix[:, i, i] = elastic
    matrix[:, j, j] += up * r0
    matrix[:, j+1, j+1] += down * r0
    root = np.sqrt(E[:, 1:] / E[:, :-1])
    matrix[:, j, j+1] = -up * r1 * root
    matrix[:, j+1, j] = -down * r1 / root
    drive = np.stack([np.ones_like(x), x], axis=-1)
    modes = np.linalg.solve(matrix, drive)
    moments = np.einsum('oj,oja,ojb->ab', w, drive, modes)
    loss = np.einsum('oj,oja,oja->a', w, drive, matrix @ drive)
    norm = np.einsum('oj,oja,oja->a', w, drive, drive)
    return moments, modes, np.diag(moments) * loss / norm**2


def lorenz(m):
    """Open-circuit Lorenz ratio in units of L0."""
    return (m[1, 1] - m[0, 1]*m[1, 0]/m[0, 0]) / m[0, 0] / L0_number


def analytic_rates(T, energy_F, angles=400):
    """Inelastic momentum rate, extra heat rate and kF^2/<q^2>."""
    r0, r1 = link_moments(energy_F - phonon/2, angles=angles)
    kf2 = 2 * energy_F / h2m
    k1k2 = 2*np.sqrt(energy_F**2 - phonon**2/4) / h2m
    rq2 = 2*kf2*r0 - 2*k1k2*r1
    delta = phonon / (kB*T)
    g_in = rq2/kf2 * delta / (4*np.sinh(delta/2)**2)
    inverse_q2 = kf2 * r0 / rq2
    g_x = 3/np.pi**2 * delta**2 * g_in * (inverse_q2 - 1/6)
    return g_in, g_x, inverse_q2, r1/r0


# Confined coupling from its Fourier integral.
z = (np.arange(400)+0.5) * width/400
probability = 2/width * np.sin(np.pi*z/width)**2
qz = np.linspace(-10, 10, 4001)
fourier = np.exp(1j*qz[:, None]*z) @ probability * width/400
q_test = 0.35
integral = np.sum(abs(fourier)**2/(q_test**2+qz**2))*(qz[1]-qz[0])/(2*np.pi)
assert abs(integral/(form_factor(q_test*width)/(2*q_test)) - 1) < 1e-4

# Thermal spread of the mean energy in a fixed-energy-transfer collision.
d_test = phonon/(kB*main_T)
def pair_weight(y):
    return 1/((1+np.exp(y-d_test/2))*(1+np.exp(-y-d_test/2)))
spread = (quad(lambda y: y*y*pair_weight(y), -45, 45)[0]
          / quad(pair_weight, -45, 45)[0])
assert abs(spread - (np.pi**2/3+d_test**2/12)) < 1e-7

# Analytic rates against the full solution: weak coupling, high degeneracy.
high_F = 2.0
E, weights = make_ladders(main_T, high_F)
r0, r1 = link_moments(E[:, :-1], angles=1000)
g_in, g_x, _, _ = analytic_rates(main_T, high_F, angles=1000)
strong = 1e4 * g_in
base, _, _ = solve_ladders(E, weights, main_T, high_F, 0*r0, 0*r1, strong)
weak, _, _ = solve_ladders(E, weights, main_T, high_F, r0, r1, strong)
charge_check = (1-weak[0, 0]/base[0, 0])*strong/g_in
heat_check = (1-lorenz(weak)/lorenz(base))*strong/g_x
assert abs(charge_check-1) < 0.005
assert abs(heat_check-1) < 0.005

# Full finite-temperature example.
mu = chemical_potential(main_T)
E, weights = make_ladders(main_T, mu)
r0, r1 = link_moments(E[:, :-1])
main, modes, bounds = solve_ladders(E, weights, main_T, mu, r0, r1, gamma_el)
assert np.all(bounds >= 1-1e-10)
main_L = lorenz(main)

# Insert the solution into the nonlinear collision integral.
row = 20
energy = E[row]
k = np.sqrt(2*energy/h2m)
theta = 2*np.pi*np.arange(240)/240
x = (energy-mu)/(kB*main_T)
f0 = np.repeat((1/(1+np.exp(x)))[:, None], len(theta), axis=1)
p = 1/((1+np.exp(x))*(1+np.exp(-x)))
occupation = 1/np.expm1(phonon/(kB*main_T))

def collision(f):
    change = -gamma_el*(f-f.mean(axis=1, keepdims=True))
    for j in range(len(k)-1):
        q = np.sqrt((k[j+1]-k[j])**2 + 4*k[j]*k[j+1]
                    * np.sin((theta[:, None]-theta)/2)**2)
        low, high = f[j][:, None], f[j+1][None, :]
        net = kernel(q)*(occupation*low*(1-high)
                         - (occupation+1)*high*(1-low))
        change[j] -= net.mean(axis=1)
        change[j+1] += net.mean(axis=0)
    return change

for mode, force in ((0, np.ones_like(x)), (1, x)):
    deviation = (p*k*modes[row, :, mode])[:, None]*np.cos(theta)
    step = 1e-3
    response = -(collision(f0+step*deviation)
                 - collision(f0-step*deviation))/(2*step)
    target = (p*k*force)[:, None]*np.cos(theta)
    assert np.max(abs(response-target)) < 1e-6*np.max(abs(target))

# Controls at equal mobility.
x_all, w_all = thermal_weight(E, weights, main_T, mu)
angle = (np.arange(400)+0.5)*np.pi/400
k_all = np.sqrt(2*E/h2m)[..., None]
elastic_shape = (kernel(2*k_all*np.sin(angle/2))
                 * (1-np.cos(angle))).mean(-1)

def elastic_moments(log_scale):
    lifetime = 1/(gamma_el+np.exp(log_scale)*elastic_shape)
    drive = np.stack([np.ones_like(x_all), x_all], axis=-1)
    return np.einsum('oj,oja,ojb->ab', w_all*lifetime, drive, drive)

scale = brentq(lambda s: elastic_moments(s)[0, 0]-main[0, 0], -12, 9)
elastic_L = lorenz(elastic_moments(scale))
angle_L = {}
for degrees in (180, 90, 45, 15):
    cosine = np.cos(np.radians(degrees))
    def fixed_angle(s):
        rate = np.exp(s)*np.ones_like(r0)
        return solve_ladders(E, weights, main_T, mu,
                             rate, cosine*rate, gamma_el)[0]
    scale = brentq(lambda s: fixed_angle(s)[0, 0]-main[0, 0], -12, 9)
    angle_L[degrees] = lorenz(fixed_angle(scale))
assert main_L < angle_L[90] < elastic_L
assert angle_L[180] > angle_L[90] > angle_L[45] > angle_L[15] > 0

g_in, g_x, inverse_q2, mean_cosine = analytic_rates(main_T, fermi)
estimate = (gamma_el+g_in)/(gamma_el+g_in+g_x)
mobility = mobility_per_ps*main[0, 0]/fermi
sheet_sigma = density*1e18*sc.e*mobility*1e-4
sheet_kappa = main_L*L0_number*kB**2*sheet_sigma*main_T

print(f"effective mass: {mass_ratio:.3f} m0")
print(f"phonon energy: {phonon:.3f} eV")
print(f"dielectric constants, high-frequency/static: {eps_inf}, {eps_static}")
print(f"well width: {width:.1f} nm")
print(f"sheet density: {density*1e14:.2e} cm^-2")
print(f"background mobility: {background_mobility:.0f} cm2/Vs")
print(f"main temperature: {main_T:.0f} K")
print(f"Fermi energy at zero temperature: {fermi:.4f} eV")
print(f"chemical potential: {mu:.4f} eV")
print(f"thermal energy: {kB*main_T:.5f} eV")
print(f"Fermi wavevector: {kF:.4f} nm^-1")
print(f"phonon energy / kT: {d_test:.3f}")
print(f"mean scattering cosine: {mean_cosine:.3f}")
print(f"angle of that mean cosine: {np.degrees(np.arccos(mean_cosine)):.1f} deg")
print(f"kF^2/<q^2>: {inverse_q2:.3f}")
print(f"elastic rate: {gamma_el:.4f} ps^-1")
print(f"inelastic momentum rate, estimate: {g_in:.4f} ps^-1")
print(f"extra heat rate, estimate: {g_x:.4f} ps^-1")
print(f"L/L0, analytic estimate: {estimate:.4f}")
print(f"L/L0, full solution: {main_L:.4f}")
print(f"L0: {L0_number*kB**2:.4e} V^2/K^2")
print(f"L, full solution: {main_L*L0_number*kB**2:.4e} V^2/K^2")
print(f"mobility, full solution: {mobility:.0f} cm2/Vs")
print(f"sheet conductance: {sheet_sigma*1e3:.3f} mS")
print(f"sheet electronic thermal conductance: {sheet_kappa*1e9:.3f} nW/K")
print(f"full/one-function charge coefficient: {bounds[0]:.4f}")
print(f"full/one-function heat coefficient: {bounds[1]:.4f}")
print(f"weak-coupling charge test, numeric/formula: {charge_check:.5f}")
print(f"weak-coupling Lorenz test, numeric/formula: {heat_check:.5f}")
print(f"L/L0, elastic control at same mobility: {elastic_L:.4f}")
for degrees, value in angle_L.items():
    print(f"L/L0, inelastic at {degrees} deg, same mobility: {value:.4f}")

for T in (40.0, 77.0, 150.0, 300.0):
    mt = chemical_potential(T)
    et, wt = make_ladders(T, mt)
    a0, a1 = link_moments(et[:, :-1])
    mom, _, _ = solve_ladders(et, wt, T, mt, a0, a1, gamma_el)
    gi, gx, _, _ = analytic_rates(T, fermi)
    approx = (gamma_el+gi)/(gamma_el+gi+gx)
    print(f"T={T:.0f} K: mobility {mobility_per_ps*mom[0,0]/fermi:.0f} cm2/Vs,"
          f" L/L0 full {lorenz(mom):.4f}, estimate {approx:.4f}")

# Sizes of omitted effects, using rough material parameters.
screen_q = e2_eps0*dos/(2*eps_inf)
s0, s1 = link_moments(E[:, :-1], screening=screen_q)
screened, _, _ = solve_ladders(E, weights, main_T, mu, s0, s1, gamma_el)
nonparabolicity = 1.2
barrier = 0.5
grid = np.linspace(-15, 15, 1201)
dz = grid[1]-grid[0]
potential = np.where(abs(grid) < width/2, 0.0, barrier)
levels = eigh_tridiagonal(h2m/dz**2+potential,
                         -h2m/(2*dz**2)*np.ones(len(grid)-1),
                         eigvals_only=True, select='i', select_range=(0, 1))
gap = levels[1]-levels[0]
second = kB*main_T*np.log1p(np.exp((mu-gap)/(kB*main_T)))/fermi
deformation, mass_density, sound = 7.0, 5500.0, 4500.0
acoustic = (3*mass*(deformation*sc.e)**2*sc.k*main_T
            / (2*sc.hbar**3*mass_density*sound**2*width*1e-9))*1e-12
ee_scale = (kB*main_T)**2/(hbar*fermi)
path = h2m*kF/hbar*main[0, 0]/fermi
field = kB*main_T/(path*1e-7)
print(f"static-screening wavevector: {screen_q:.4f} nm^-1")
print(f"L/L0 with static screening: {lorenz(screened):.4f}")
print(f"mobility with static screening: "
      f"{mobility_per_ps*screened[0,0]/fermi:.0f} cm2/Vs")
print(f"nonparabolic mass rise at parabolic Fermi energy, no confinement energy: "
      f"{200*nonparabolicity*fermi:.1f} percent")
print(f"second-subband spacing, {barrier:.1f} eV barrier: {gap:.4f} eV")
print(f"second/first subband population scale: {second:.2e}")
print(f"acoustic-phonon rate scale: {acoustic:.4f} ps^-1")
print(f"electron-electron rate scale: {ee_scale:.3f} ps^-1")
print(f"transport mean free path: {path:.1f} nm")
print(f"field giving kT per mean free path: {field:.1f} V/cm")
print("tests ok")
```

It prints:

```
effective mass: 0.043 m0
phonon energy: 0.034 eV
dielectric constants, high-frequency/static: 11.6, 13.9
well width: 10.0 nm
sheet density: 2.00e+12 cm^-2
background mobility: 50000 cm2/Vs
main temperature: 150 K
Fermi energy at zero temperature: 0.1113 eV
chemical potential: 0.1113 eV
thermal energy: 0.01293 eV
Fermi wavevector: 0.3545 nm^-1
phonon energy / kT: 2.630
mean scattering cosine: 0.672
angle of that mean cosine: 47.8 deg
kF^2/<q^2>: 1.487
elastic rate: 0.8181 ps^-1
inelastic momentum rate, estimate: 0.6542 ps^-1
extra heat rate, estimate: 1.8170 ps^-1
L/L0, analytic estimate: 0.4476
L/L0, full solution: 0.4336
L0: 2.4430e-08 V^2/K^2
L, full solution: 1.0592e-08 V^2/K^2
mobility, full solution: 28206 cm2/Vs
sheet conductance: 9.038 mS
sheet electronic thermal conductance: 14.360 nW/K
full/one-function charge coefficient: 1.0125
full/one-function heat coefficient: 1.0282
weak-coupling charge test, numeric/formula: 0.99987
weak-coupling Lorenz test, numeric/formula: 0.99830
L/L0, elastic control at same mobility: 0.9503
L/L0, inelastic at 180 deg, same mobility: 0.9261
L/L0, inelastic at 90 deg, same mobility: 0.7428
L/L0, inelastic at 45 deg, same mobility: 0.3985
L/L0, inelastic at 15 deg, same mobility: 0.0688
T=40 K: mobility 49913 cm2/Vs, L/L0 full 0.9531, estimate 0.9322
T=77 K: mobility 45323 cm2/Vs, L/L0 full 0.5584, estimate 0.4848
T=150 K: mobility 28206 cm2/Vs, L/L0 full 0.4336, estimate 0.4476
T=300 K: mobility 15224 cm2/Vs, L/L0 full 0.6132, estimate 0.6712
static-screening wavevector: 0.1401 nm^-1
L/L0 with static screening: 0.6673
mobility with static screening: 31845 cm2/Vs
nonparabolic mass rise at parabolic Fermi energy, no confinement energy: 26.7 percent
second-subband spacing, 0.5 eV barrier: 0.1568 eV
second/first subband population scale: 3.41e-03
acoustic-phonon rate scale: 0.1172 ps^-1
electron-electron rate scale: 2.280 ps^-1
transport mean free path: 658.1 nm
field giving kT per mean free path: 196.4 V/cm
tests ok
```
